# Matching NiSi (211) and (202) to Si (220): the condition for axiotaxy: test program

```python
# Result under test: NiSi (Pnma, axes a, b, c) has (211) and (202) spacings
# within 1 percent of Si (220), the geometric condition for axiotaxy.
# d = plane spacing, g = reciprocal vector without 2 pi (|g| = 1/d),
# mismatch = (d_film - d_Si)/d_Si, alpha = angle of g to interface normal.
# Lengths are in angstrom unless a printed label says nm.
import itertools
import math
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq

axes = np.array([5.18, 3.33, 5.61])
a_si = physical_constants["lattice parameter of silicon"][0] * 1e10
d_si = a_si / math.sqrt(8)
planes = [(2, 1, 1), (2, 0, 2)]


def spacing(hkl, cell=axes):
    return 1 / np.linalg.norm(np.array(hkl) / cell)


def mismatch(hkl, cell=axes, reference=d_si):
    return spacing(hkl, cell) / reference - 1


def smallest_gap(points, normal):
    heights = np.abs(points @ (normal / np.linalg.norm(normal)))
    return heights[heights > 1e-7].min()


# Spacings from lattice points, without the reciprocal-lattice formula
integers = np.array(list(itertools.product(range(-3, 4), repeat=3)))
for hkl in planes:
    inside = integers[(integers @ np.array(hkl)) == 0] * axes
    inside = inside[np.linalg.norm(inside, axis=1) > 0]
    normal = next(np.cross(inside[0], v) for v in inside
                  if np.linalg.norm(np.cross(inside[0], v)) > 1e-6)
    gap = smallest_gap(integers * axes, normal)
    assert abs(gap / math.gcd(*hkl) - spacing(hkl)) < 1e-9
fcc = a_si / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
assert abs(smallest_gap(integers @ fcc, np.array([1, 1, 0])) - d_si) < 1e-9

print(f"NiSi axes a, b, c: {axes[0]:.2f}, {axes[1]:.2f}, {axes[2]:.2f} angstrom")
print(f"Si lattice parameter: {a_si:.4f} angstrom")
print(f"Si d(220): {d_si:.4f} angstrom")
print("1/a^2, 1/b^2, 1/c^2: "
      + ", ".join(f"{v:.6f}" for v in axes**-2) + " angstrom^-2")
rounding = {}
for hkl in planes:
    name = "".join(map(str, hkl))
    corners = [mismatch(hkl, axes + 0.005 * np.array(s))
               for s in itertools.product((-1, 1), repeat=3)]
    rounding[hkl] = corners
    assert max(map(abs, corners)) < 0.01
    print(f"NiSi 1/d^2 ({name}): {spacing(hkl)**-2:.6f} angstrom^-2")
    print(f"NiSi d({name}): {spacing(hkl):.4f} angstrom")
    print(f"mismatch ({name}): {100*mismatch(hkl):+.3f} percent")
    print(f"  range from axis rounding of 0.005 angstrom: "
          f"{100*min(corners):+.3f} to {100*max(corners):+.3f} percent")
assert min(rounding[planes[0]]) < 0 < max(rounding[planes[0]])
matches = {h for h in itertools.product(range(7), repeat=3)
           if any(h) and abs(mismatch(h)) < 0.01}
assert matches == set(planes)
print("all NiSi planes within 1 percent:", sorted(matches))
assert abs(mismatch((1, 1, 2))) > 0.02
print(f"d(112), the result of exchanging a and c: {spacing((1,1,2)):.4f} angstrom")
print(f"mismatch (112): {100*mismatch((1,1,2)):+.2f} percent")


# Atomic layering with rough Pnma coordinates (x, 1/4, z)
def sites(x, z):
    return np.array([[x, .25, z], [.5-x, .75, z+.5],
                     [-x, .75, -z], [x+.5, .25, .5-z]])


def layering(atoms, hkl):
    return abs(np.exp(2j * np.pi * atoms @ np.array(hkl)).mean())


ni_xz, si_xz = (0.01, 0.19), (0.18, 0.58)
ni, si = sites(*ni_xz), sites(*si_xz)
delta = ni[:, None] - si[None, :]
bond = np.linalg.norm((delta - np.round(delta)) * axes, axis=2).min()
assert 2.1 < bond < 2.6
assert layering(ni, (1, 1, 0)) < 1e-12
assert layering(ni, (2, 0, 2)) > layering(ni, (1, 0, 1))
assert layering(ni, (2, 1, 1)) > 0.8
print(f"rough coordinates x, z: Ni {ni_xz}, Si {si_xz} (fractions)")
print(f"shortest Ni-Si distance from them: {bond:.2f} angstrom")
for hkl in planes + [(1, 0, 1)]:
    print(f"layering amplitude {hkl}: Ni {layering(ni,hkl):.2f}, "
          f"Si {layering(si,hkl):.2f} (1 = perfect)")


# Slip period: analytic result against the beat spectrum on an oblique cut
def slip_period(d_film, sine, d_ref=d_si):
    return d_film * d_ref / (abs(d_film - d_ref) * sine)


unit_g = np.array([1., 0., 1.]) / math.sqrt(2)
cut_normal = np.array([0.3, 0.5, 0.81])
cut_normal /= np.linalg.norm(cut_normal)
trace = unit_g - (unit_g @ cut_normal) * cut_normal
trace /= np.linalg.norm(trace)
s = np.arange(0, 12000, 0.3)
line = s[:, None] * trace
d202 = spacing((2, 0, 2))
beat = (np.cos(2*np.pi * line @ unit_g / d202)
        * np.cos(2*np.pi * line @ unit_g / d_si) * np.hanning(len(s)))
frequencies = np.arange(0.001, 0.006, 0.00001)
power = [abs(np.dot(beat, np.exp(-2j*np.pi*q*s))) for q in frequencies]
beat_period = 1 / frequencies[int(np.argmax(power))]
alpha = math.acos(unit_g @ cut_normal)
predicted = slip_period(d202, math.sin(alpha))
assert abs(beat_period / predicted - 1) < 0.005
print(f"oblique cut, alpha: {math.degrees(alpha):.1f} degrees")
print(f"(202) slip period there: formula {predicted/10:.1f} nm, "
      f"beat spectrum {beat_period/10:.1f} nm")
print(f"(202) slip period at alpha 45, 90 degrees: "
      f"{slip_period(d202, math.sqrt(.5))/10:.1f}, "
      f"{slip_period(d202, 1)/10:.1f} nm")
shortest = min(slip_period(d_si * (1+m), 1) for m in rounding[planes[0]])
print(f"(211) slip period at 90 degrees, shortest allowed by rounding: "
      f"{shortest/10:.0f} nm")

# Angles among film plane normals compared with Si <110> angles
def acute_angles(vectors):
    unit = [v / np.linalg.norm(v) for v in vectors]
    values = [math.degrees(math.acos(min(1, abs(u @ v))))
              for u, v in itertools.combinations(unit, 2)]
    return np.array([v for v in values if v > 0.01])


film_normals = [h / axes for h in integers
                if tuple(np.abs(h)) in planes]
si_normals = [h for h in integers if sorted(np.abs(h)) == [0, 1, 1]]
film_angles = acute_angles(film_normals)
si_angles = np.unique(np.round(acute_angles(si_normals), 6))
deviation = np.abs(film_angles[:, None] - si_angles[None, :]).min()
assert deviation > 3
print("angles between Si <110> axes:", si_angles.tolist(), "degrees")
print("angles within NiSi {211} and {202}:",
      np.unique(np.round(film_angles, 1)).tolist(), "degrees")
print(f"smallest angular misfit for two plane sets: {deviation:.1f} degrees")

# Thermal expansion, with rough coefficients
t_room, t_form = 300.0, 723.0
expansion = np.array([4e-5, -4e-5, 3e-5])
expansion_si = 4e-6


def hot_mismatch(hkl, temperature, coefficients=expansion):
    dt = temperature - t_room
    return mismatch(hkl, axes * (1 + coefficients*dt),
                    d_si * (1 + expansion_si*dt))


print(f"room and formation temperature: {t_room:.0f}, {t_form:.0f} K")
print("rough NiSi expansion along a, b, c: "
      + ", ".join(f"{v*1e6:.0f}" for v in expansion) + " 1e-6/K")
print(f"rough Si expansion: {expansion_si*1e6:.0f} 1e-6/K")
for hkl in planes:
    weights = (np.array(hkl) * spacing(hkl) / axes)**2
    small = expansion * 0.1
    change = spacing(hkl, axes * (1+small)) / spacing(hkl) - 1
    assert abs(change / (weights @ small) - 1) < 1e-3
    varied = [hot_mismatch(hkl, t_form, expansion*np.array(f))
              for f in itertools.product((0.75, 1.25), repeat=3)]
    assert max(map(abs, varied)) < 0.01
    print(f"{hkl} strain weights a, b, c: "
          + ", ".join(f"{w:.3f}" for w in weights))
    print(f"{hkl} mismatch at formation: {100*hot_mismatch(hkl,t_form):+.2f}"
          f" percent; coefficients varied by 25 percent: "
          f"{100*min(varied):+.2f} to {100*max(varied):+.2f}")
t_zero = brentq(lambda t: hot_mismatch((2, 0, 2), t), t_room, t_form)
print(f"temperature of exact (202) match in this rough model: {t_zero:.0f} K")

# Registry of rigid lattices over a flat disc and in a parabolic pit
radius, depth = 200.0, 100.0
grid = np.linspace(-radius, radius, 201)
x, y = np.meshgrid(grid, grid)
keep = x**2 + y**2 <= radius**2
x, y = x[keep], y[keep]
pit = np.column_stack([x, y, -depth * (1 - (x**2+y**2)/radius**2)])
flat = np.column_stack([x, y, np.zeros_like(x)])


def registry(delta_g, surface):
    return abs(np.exp(2j*np.pi * surface @ delta_g).mean())


def axial_difference(m, d_ref=d_si):
    return unit_g / d_ref * (1/(1+m) - 1)


flat_only = np.array([0, 0, 0.2 * unit_g[2] / d_si])
assert registry(flat_only, flat) > 0.999
assert registry(flat_only, pit) < 0.1
assert registry(axial_difference(mismatch((2, 1, 1))), pit) > 0.95
print(f"grain width and pit depth: {2*radius/10:.0f}, {depth/10:.0f} nm")
print("film matched in flat plane only (normal part of g off by 20 percent):")
print(f"  registry flat {registry(flat_only,flat):.2f}, "
      f"pit {registry(flat_only,pit):.2f}")
for hkl in planes:
    cold = registry(axial_difference(mismatch(hkl)), pit)
    hot_ref = d_si * (1 + expansion_si*(t_form-t_room))
    hot = registry(axial_difference(hot_mismatch(hkl, t_form), hot_ref), pit)
    print(f"{hkl} registry in pit: room {cold:.2f}, formation {hot:.2f}")

# Biaxial film strain, rough size, for an elastically isotropic film
film_strain, poisson = 0.003, 0.3
normal_strain = -2*poisson/(1-poisson) * film_strain
stretch = np.diag([1+film_strain, 1+film_strain, 1+normal_strain])
print(f"rough tensile film strain: {100*film_strain:.1f} percent, "
      f"Poisson ratio {poisson:.1f}")
for degrees in (45, 90):
    angle = math.radians(degrees)
    direction = np.array([math.sin(angle), 0, math.cos(angle)])
    direct = 1/np.linalg.norm(np.linalg.inv(stretch).T @ direction) - 1
    linear = (film_strain*math.sin(angle)**2
              + normal_strain*math.cos(angle)**2)
    assert abs(direct - linear) < 2e-5
    print(f"  spacing change at alpha {degrees} degrees: "
          f"{100*direct:+.2f} percent")
print("every check passed")
```

Output:

```
NiSi axes a, b, c: 5.18, 3.33, 5.61 angstrom
Si lattice parameter: 5.4310 angstrom
Si d(220): 1.9202 angstrom
1/a^2, 1/b^2, 1/c^2: 0.037268, 0.090180, 0.031774 angstrom^-2
NiSi 1/d^2 (211): 0.271028 angstrom^-2
NiSi d(211): 1.9208 angstrom
mismatch (211): +0.036 percent
  range from axis rounding of 0.005 angstrom: -0.078 to +0.150 percent
NiSi 1/d^2 (202): 0.276170 angstrom^-2
NiSi d(202): 1.9029 angstrom
mismatch (202): -0.900 percent
  range from axis rounding of 0.005 angstrom: -0.992 to -0.807 percent
all NiSi planes within 1 percent: [(2, 0, 2), (2, 1, 1)]
d(112), the result of exchanging a and c: 1.9821 angstrom
mismatch (112): +3.22 percent
rough coordinates x, z: Ni (0.01, 0.19), Si (0.18, 0.58) (fractions)
shortest Ni-Si distance from them: 2.28 angstrom
layering amplitude (2, 1, 1): Ni 0.92, Si 0.31 (1 = perfect)
layering amplitude (2, 0, 2): Ni 0.72, Si 0.34 (1 = perfect)
layering amplitude (1, 0, 1): Ni 0.37, Si 0.37 (1 = perfect)
oblique cut, alpha: 38.1 degrees
(202) slip period there: formula 34.2 nm, beat spectrum 34.2 nm
(202) slip period at alpha 45, 90 degrees: 29.9, 21.2 nm
(211) slip period at 90 degrees, shortest allowed by rounding: 129 nm
angles between Si <110> axes: [60.0, 90.0] degrees
angles within NiSi {211} and {202}: [39.0, 40.0, 70.5, 71.8, 84.3, 85.4] degrees
smallest angular misfit for two plane sets: 4.6 degrees
room and formation temperature: 300, 723 K
rough NiSi expansion along a, b, c: 40, -40, 30 1e-6/K
rough Si expansion: 4 1e-6/K
(2, 1, 1) strain weights a, b, c: 0.550, 0.333, 0.117
(2, 1, 1) mismatch at formation: +0.35 percent; coefficients varied by 25 percent: -0.06 to +0.76
(2, 0, 2) strain weights a, b, c: 0.540, 0.000, 0.460
(2, 0, 2) mismatch at formation: +0.41 percent; coefficients varied by 25 percent: +0.04 to +0.78
temperature of exact (202) match in this rough model: 590 K
grain width and pit depth: 40, 10 nm
film matched in flat plane only (normal part of g off by 20 percent):
  registry flat 1.00, pit 0.04
(2, 1, 1) registry in pit: room 1.00, formation 0.70
(2, 0, 2) registry in pit: room 0.21, formation 0.59
rough tensile film strain: 0.3 percent, Poisson ratio 0.3
  spacing change at alpha 45 degrees: +0.02 percent
  spacing change at alpha 90 degrees: +0.30 percent
every check passed
```
